# Silicon Boride and Enhanced Diffusion after Low-Energy Boron Implantation: test program

```python
"""
Result under test, for boron deeper than the source and with transport by
boron-interstitial pairs neglected: interstitials released by boron implantation
and by boride formation raise the time-averaged boron diffusivity in proportion to
    supply per area * (source depth + surface sink length).
A boride SiB_x expels eta = [(1-g)*v_f/Omega - 1]/x interstitials per boron,
where v_f is its formula volume, Omega the silicon site volume and g the
fraction of boride volume accommodated outward. Boron starts as extra atoms.
S is the interstitial density divided by its equilibrium value.
Lengths are in nm and times in s unless a name says otherwise.
Material parameters are rough typical values, not fitted results.
"""
import numpy as np
from scipy.constants import Avogadro, k, e
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.special import erf, erfcx

KB_EV = k / e
SITE_VOLUME = 0.5431**3 / 8
MASS_SI, MASS_B = 28.085, 10.81       # g/mol
BORIDE_DENSITY = 2.4                  # g/cm3, rough
TEMPERATURE, ANNEAL = 1323.0, 10.0
DOSE = 10.0                           # nm^-2, equal to 1e15 cm^-2
THRESHOLD = 1.0                       # nm^-3, equal to 1e21 cm^-3
SINK_LENGTH = 10.0
MARKER_DEPTH = 150.0
RANGE_PER_KEV = 4.0


def boron_diffusivity(T):
    return 0.76e14 * np.exp(-3.46 / (KB_EV * T))       # nm2/s


def interstitial_diffusivity(T):
    return 51e14 * np.exp(-1.77 / (KB_EV * T))         # nm2/s


def interstitial_transport(T):
    # D_I times equilibrium interstitial density, nm^-1 s^-1
    return 2980e14 * np.exp(-4.95 / (KB_EV * T)) / SITE_VOLUME


def formula_volume(x):
    return (MASS_SI + x * MASS_B) / (BORIDE_DENSITY * Avogadro) * 1e21


def boride_yield(x, outward=0.0):
    return ((1 - outward) * formula_volume(x) / SITE_VOLUME - 1) / x


def boride_dose(straggle):
    peak = DOSE / (np.sqrt(2 * np.pi) * straggle)
    if peak <= THRESHOLD:
        return peak, 0.0, 0.0
    half = straggle * np.sqrt(2 * np.log(peak / THRESHOLD))
    amount = DOSE * erf(half / (np.sqrt(2) * straggle)) - 2 * half * THRESHOLD
    return peak, half, amount


def green_time_integral(x, z, sink, diffusion_area):
    """Integrate D_I times the half-space Green function over time."""
    def integrand(log_s):
        s = np.exp(log_s)
        direct = np.exp(-(x - z)**2 / (4 * s*s))
        image = np.exp(-(x + z)**2 / (4 * s*s))
        green = (direct + image) / (np.sqrt(4 * np.pi) * s)
        green -= image * erfcx((x + z) / (2*s) + s / sink) / sink
        return 2 * s*s * green
    return quad(integrand, np.log(1e-4), 0.5*np.log(diffusion_area),
                limit=500, epsabs=1e-8, epsrel=1e-8)[0]


def negative_laplacian(n, h, sink):
    ab = np.zeros((3, n))
    ab[0, 1:] = ab[2, :-1] = -1 / h**2
    ab[1] = 2 / h**2
    ab[1, 0] = 1 / h**2 + 1 / (h * (sink + h/2))
    ab[1, -1] = 1 / h**2
    return ab


DB = boron_diffusivity(TEMPERATURE)
DI = interstitial_diffusivity(TEMPERATURE)
DIC = interstitial_transport(TEMPERATURE)


def marker_growth(supply, depth, release_time):
    """Evolve interstitials and a buried boron marker together."""
    h, n, steps = 0.5, 600, 400
    x = (np.arange(n) + 0.5) * h
    dt = ANNEAL / steps
    interstitial_matrix = dt * DI * negative_laplacian(n, h, SINK_LENGTH)
    interstitial_matrix[1] += 1
    marker_matrix = dt * DB * negative_laplacian(n, h, np.inf)
    source = np.zeros(n)
    left = int(np.floor(depth/h - 0.5))
    weight = depth/h - 0.5 - left
    source[left], source[left + 1] = (1-weight)/h, weight/h
    excess = np.zeros(n)
    marker = np.exp(-(x - MARKER_DEPTH)**2 / (2 * 10**2))
    marker /= marker.sum()

    def variance(p):
        mean = p @ x
        return p @ (x - mean)**2

    initial = variance(marker)
    released = 0.0
    for step in range(steps):
        new_release = 1 - np.exp(-(step + 1)*dt / release_time)
        rhs = excess + supply * (new_release - released) * source
        excess = solve_banded((1, 1), interstitial_matrix, rhs)
        released = new_release
        S = 1 + excess * DI / DIC
        matrix = marker_matrix.copy()
        matrix[1] += 1 / S
        marker = solve_banded((1, 1), matrix, marker) / S
    return variance(marker) - initial, released


# Time-integrated interstitial exposure, including markers above the source.
# The finite upper time leaves a tail of order 1e-4.
for x, z, sink in [(150, 2, 10), (5, 20, 10), (30, 20, 1), (20, 2, 0.1)]:
    integral = green_time_integral(x, z, sink, 1e12)
    assert abs(integral / (min(x, z) + sink) - 1) < 1e-3

# Dose above threshold, from direct integration of the implanted profile.
for energy in (1.0, 0.5):
    Rp, sigma = RANGE_PER_KEV*energy, RANGE_PER_KEV*energy/2
    peak, half, amount = boride_dose(sigma)
    direct = quad(lambda z: max(peak*np.exp(-(z-Rp)**2/(2*sigma**2))
                                - THRESHOLD, 0), 0, Rp+8*sigma,
                  points=[Rp-half, Rp+half])[0]
    assert abs(direct - amount) < 1e-6

# Explicit silicon inventories in a fixed crystal volume.
for x in (3, 4, 6):
    boron, volume = 120.0, 200.0
    units = boron / x
    for outward in (0.0, 0.3, 0.8):
        crystal_left = volume - (1-outward)*units*formula_volume(x)
        free = volume/SITE_VOLUME - crystal_left/SITE_VOLUME - units
        assert abs(free/boron - boride_yield(x, outward)) < 1e-10
    crystal_left = volume - units*formula_volume(x)
    silicon_on_sites = volume/SITE_VOLUME - boron
    absorbed = crystal_left/SITE_VOLUME + units - silicon_on_sites
    assert absorbed > 0
    assert abs(absorbed/boron - (1-boride_yield(x))) < 1e-10
    silicon_with_boride = crystal_left/SITE_VOLUME + units
    released_on_dissolution = silicon_with_boride - silicon_on_sites
    first_release = volume/SITE_VOLUME - silicon_with_boride
    assert abs(first_release + released_on_dissolution - boron) < 1e-9

eta = boride_yield(4)
critical_outward = 1 - SITE_VOLUME/formula_volume(4)
assert boride_yield(4, critical_outward-0.05) > 0
assert boride_yield(4, critical_outward+0.05) < 0

Rp_low, sigma_low = 2.0, 1.0
peak_low, half_low, Qb_low = boride_dose(sigma_low)
supply_low = DOSE - Qb_low + eta*Qb_low
simulated = []
for supply, release_time in [(supply_low, 0.5), (supply_low, 2.0),
                             (eta*Qb_low, 2.0)]:
    growth, fraction = marker_growth(supply, Rp_low, release_time)
    predicted = 2*DB*(ANNEAL + supply*fraction*(Rp_low+SINK_LENGTH)/DIC)
    assert abs(growth/predicted - 1) < 0.005
    simulated.append(growth)

# Irreversible carbon capture, used only as a severe neglected-effect estimate.
carbon_density, capture_radius = 1e-5, 0.3       # nm^-3, nm
capture_length = 1/np.sqrt(4*np.pi*capture_radius*carbon_density)
trap_exposure = (capture_length*np.exp(-MARKER_DEPTH/capture_length)
    * (np.sinh(Rp_low/capture_length)
       + SINK_LENGTH/capture_length*np.cosh(Rp_low/capture_length))
    / (1 + SINK_LENGTH/capture_length))
h, n = 0.5, 5000
trap_matrix = negative_laplacian(n, h, SINK_LENGTH)
trap_matrix[1] += 1/capture_length**2
source = np.zeros(n)
source[3:5] = 0.5/h
trap_numeric = solve_banded((1, 1), trap_matrix, source)
grid = (np.arange(n)+0.5)*h
assert abs(np.interp(MARKER_DEPTH, grid, trap_numeric)/trap_exposure-1) < 0.002


def mean_S(supply, depth, sink=SINK_LENGTH, transport=DIC):
    return 1 + supply*(depth+sink)/(transport*ANNEAL)


print(f"Anneal: {TEMPERATURE:.0f} K, {ANNEAL:.0f} s; dose {DOSE*1e14:.2e} cm^-2")
print(f"Assumed sink length: {SINK_LENGTH:.1f} nm")
print(f"Boride threshold: {THRESHOLD*1e21:.2e} cm^-3")
print(f"Threshold / Si site density: {100*THRESHOLD*SITE_VOLUME:.2f} percent")
print(f"D_B*: {DB*1e-14:.3e} cm2/s")
print(f"D_I: {DI*1e-14:.3e} cm2/s")
print(f"D_I C_I*: {DIC*1e7:.3e} cm^-1 s^-1")
print(f"Si site volume: {SITE_VOLUME:.5f} nm3")
print(f"Assumed boride density: {BORIDE_DENSITY:.2f} g/cm3")
print(f"SiB4 formula volume: {formula_volume(4):.5f} nm3")
for x in (3, 4, 6):
    print(f"Yield for SiB{x}, inward growth: {boride_yield(x):.3f} I per B")
print(f"Equal-density yield M_B/M_Si: {MASS_B/MASS_SI:.3f} I per B")
print(f"Later dissolution of SiB4: {1-eta:.3f} I per B")
print(f"Outward fraction that stops injection: {critical_outward:.3f}")
print("Columns: keV; Rp nm; sigma nm; peak cm^-3; boride dose cm^-2;")
print(" supply cm^-2; mean S; boride-only S; all-on-sites S")
for energy in (5.0, 2.0, 1.0, 0.5):
    Rp, sigma = RANGE_PER_KEV*energy, RANGE_PER_KEV*energy/2
    peak, half, Qb = boride_dose(sigma)
    supply = DOSE - Qb + eta*Qb
    print(f"{energy:.1f}; {Rp:.1f}; {sigma:.1f}; {peak*1e21:.2e}; {Qb*1e14:.2e};"
          f" {supply*1e14:.2e}; {mean_S(supply,Rp):.2f};"
          f" {mean_S(eta*Qb,Rp):.2f}; {mean_S(DOSE,Rp):.2f}")
print("The following lines refer to 0.5 keV:")
print(f"Peak / Si site density: {100*peak_low*SITE_VOLUME:.1f} percent")
print(f"Above-threshold depth: {Rp_low-half_low:.2f} to {Rp_low+half_low:.2f} nm")
thickness = Qb_low*formula_volume(4)/4
print(f"Equivalent compact boride thickness: {thickness:.3f} nm")
print(f"Boride volume fraction in that depth: {100*thickness/(2*half_low):.1f} percent")
for sink in (0.0, 1.0, 10.0):
    print(f"Boride-only mean S, sink {sink:.0f} nm: "
          f"{mean_S(eta*Qb_low,Rp_low,sink):.2f}")
print(f"Boride-only S, 30 percent outward: "
      f"{mean_S(boride_yield(4,0.3)*Qb_low,Rp_low):.2f}")
print(f"Marker rms added, equilibrium only: {np.sqrt(2*DB*ANNEAL):.1f} nm")
print(f"Marker rms added, simulated total: {np.sqrt(simulated[1]):.1f} nm")
print(f"Marker rms added, simulated boride only: {np.sqrt(simulated[2]):.1f} nm")
print(f"Mean S if D_I C_I* is halved: {mean_S(supply_low,Rp_low,transport=DIC/2):.2f}")
print(f"Mean S if D_I C_I* is doubled: {mean_S(supply_low,Rp_low,transport=2*DIC):.2f}")
for T in (1173.0, TEMPERATURE):
    extra = np.sqrt(2*boron_diffusivity(T)*supply_low*(Rp_low+SINK_LENGTH)
                    / interstitial_transport(T))
    print(f"Excess-only marker rms, release at {T:.0f} K: {extra:.1f} nm")
ni = 3.87e16*TEMPERATURE**1.5*np.exp(-0.605/(KB_EV*TEMPERATURE))
active = 2e20
holes = active/2 + np.sqrt((active/2)**2 + ni**2)
print(f"Neglected p/n_i at active B {active:.1e} cm^-3: {holes/ni:.1f}")
completed = green_time_integral(MARKER_DEPTH, Rp_low, SINK_LENGTH, DI*ANNEAL)
print(f"Exposure missing 10 s after an immediate release: {100*(1-completed/(Rp_low+SINK_LENGTH)):.2f} percent")
print(f"Carbon estimate: {carbon_density*1e21:.1e} cm^-3, radius {capture_radius:.1f} nm")
print(f"Carbon capture length: {capture_length:.0f} nm")
print(f"Exposure left at {MARKER_DEPTH:.0f} nm if carbon traps never fill: "
      f"{100*trap_exposure/(Rp_low+SINK_LENGTH):.0f} percent")
outside = 0.5*(1-erf(Rp_low/(np.sqrt(2)*sigma_low)))
print(f"Gaussian dose outside surface: {100*outside:.1f} percent")
print("OK")
```

Output:

```
Anneal: 1323 K, 10 s; dose 1.00e+15 cm^-2
Assumed sink length: 10.0 nm
Boride threshold: 1.00e+21 cm^-3
Threshold / Si site density: 2.00 percent
D_B*: 5.017e-14 cm2/s
D_I: 9.226e-06 cm2/s
D_I C_I*: 2.072e+07 cm^-1 s^-1
Si site volume: 0.02002 nm3
Assumed boride density: 2.40 g/cm3
SiB4 formula volume: 0.04935 nm3
Yield for SiB3, inward growth: 0.364 I per B
Yield for SiB4, inward growth: 0.366 I per B
Yield for SiB6, inward growth: 0.369 I per B
Equal-density yield M_B/M_Si: 0.385 I per B
Later dissolution of SiB4: 0.634 I per B
Outward fraction that stops injection: 0.594
Columns: keV; Rp nm; sigma nm; peak cm^-3; boride dose cm^-2;
 supply cm^-2; mean S; boride-only S; all-on-sites S
5.0; 20.0; 10.0; 3.99e+20; 0.00e+00; 1.00e+15; 15.48; 1.00; 15.48
2.0; 8.0; 4.0; 9.97e+20; 0.00e+00; 1.00e+15; 9.69; 1.00; 9.69
1.0; 4.0; 2.0; 1.99e+21; 2.90e+14; 8.16e+14; 6.52; 1.72; 7.76
0.5; 2.0; 1.0; 3.99e+21; 5.71e+14; 6.38e+14; 4.70; 2.21; 6.79
The following lines refer to 0.5 keV:
Peak / Si site density: 8.0 percent
Above-threshold depth: 0.34 to 3.66 nm
Equivalent compact boride thickness: 0.070 nm
Boride volume fraction in that depth: 2.1 percent
Boride-only mean S, sink 0 nm: 1.20
Boride-only mean S, sink 1 nm: 1.30
Boride-only mean S, sink 10 nm: 2.21
Boride-only S, 30 percent outward: 1.60
Marker rms added, equilibrium only: 10.0 nm
Marker rms added, simulated total: 21.6 nm
Marker rms added, simulated boride only: 14.9 nm
Mean S if D_I C_I* is halved: 8.39
Mean S if D_I C_I* is doubled: 2.85
Excess-only marker rms, release at 1173 K: 44.4 nm
Excess-only marker rms, release at 1323 K: 19.3 nm
Neglected p/n_i at active B 2.0e+20 cm^-3: 21.7
Exposure missing 10 s after an immediate release: 0.09 percent
Carbon estimate: 1.0e+16 cm^-3, radius 0.3 nm
Carbon capture length: 163 nm
Exposure left at 150 nm if carbon traps never fill: 38 percent
Gaussian dose outside surface: 2.3 percent
OK
```
